# Strain, site potentials and core-level references in point-ion MgO: a numerical check

```python
"""
Result under test: in rock-salt MgO made of point charges +2e and -2e, the site
potential relative to the cell mean is V = +-2*alpha*e/(4 pi eps0 d), d = a/2.
A linear expansion eta changes it by -V*eta/(1+eta), about 0.24 V for 1 percent.
Consequence: the separation (O-site valence level - Mg core level) changes by
twice that amount, while (O-site valence level - O core level) does not change
in the point-ion model. Hartree-Fock ions embedded in point charges estimate
part of what point ions leave out. Pauli repulsion between neighbouring ions is
omitted, and it can change the O-core reference error by more than the value
printed here.
Symbols: a lattice constant, alpha Madelung constant, eta linear strain,
V0 extra mean potential of extended ions, <r2> summed electron second moment.
Electron energies are -e times potentials.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfc
from pyscf import gto, scf, dft

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # V nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9       # nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]  # eV

a0 = 0.421          # nm, rough lattice constant of MgO
charge = 2.0        # ionic charge in units of e
eta = 0.01          # linear strain


def ewald_sites(lengths, q=charge):
    """Potentials (V) at a Mg and an O site, cell mean zero; box edges in nm."""
    box = np.array(lengths, float)
    idx = np.array([(i, j, k) for i in (0, 1) for j in (0, 1) for k in (0, 1)])
    charges = q * (-1.0) ** idx.sum(axis=1)
    pos = idx * box / 2
    width = 3.5 / box.mean()
    n = np.arange(-3, 4)
    cells = np.array(np.meshgrid(n, n, n)).reshape(3, -1).T * box
    m = np.arange(-9, 10)
    g = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T * 2 * np.pi / box
    g = g[(g ** 2).sum(axis=1) > 1e-9]
    g2 = (g ** 2).sum(axis=1)
    result = []
    for site in (0, 1):
        total = -2 * width * charges[site] / np.sqrt(np.pi)
        for qj, rj in zip(charges, pos):
            delta = pos[site] - rj
            dist = np.linalg.norm(delta + cells, axis=1)
            dist = dist[dist > 1e-9]
            total += qj * np.sum(erfc(width * dist) / dist)
            total += qj * 4 * np.pi / box.prod() * np.sum(
                np.exp(-g2 / (4 * width ** 2)) / g2 * np.cos(g @ delta))
        result.append(COULOMB * total)
    return np.array(result)


def fractional_cube(n):
    """Integer sites and signed weights of a cube built from neutral d-cubes."""
    m = np.arange(-n, n + 1)
    sites = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    weight = 0.5 ** (np.abs(sites) == n).sum(axis=1)
    return sites, weight * (-1.0) ** (sites.sum(axis=1) % 2)


def finite_crystal_potential(n, target):
    """Sum of signed charge / distance in units of the ion spacing d."""
    sites, signed = fractional_cube(n)
    dist = np.linalg.norm(sites - np.array(target), axis=1)
    keep = dist > 0
    return np.sum(signed[keep] / dist[keep])


# Point-ion site potentials: Ewald sum against a finite crystal
v_mg, v_o = ewald_sites([a0] * 3)
s_mg = finite_crystal_potential(12, (0, 0, 0))
s_o = finite_crystal_potential(12, (1, 0, 0))
alpha = (s_o - s_mg) / 2
v_formula = charge * alpha * COULOMB / (a0 / 2)
assert abs(v_o / v_formula - 1) < 5e-4
assert abs(s_o + s_mg) < 2e-3       # finite crystal: mean equals outside zero
assert abs(v_o + v_mg) < 1e-8

# Isotropic strain: new lattice sum against the scaling law
v_mg_s, v_o_s = ewald_sites([a0 * (1 + eta)] * 3)
dv_o, dv_mg = v_o_s - v_o, v_mg_s - v_mg
assert abs(dv_o + v_formula * eta / (1 + eta)) < 5e-4
assert 0.23 < abs(dv_o) < 0.245
dv_volume = ewald_sites([a0 * (1 + eta) ** (1 / 3)] * 3)[1] - v_o

# Anisotropic strain: first-order response depends on the trace alone
h = 1e-4
strain = np.array([1.0, 0.5, -0.7])
slope = (ewald_sites(a0 * (1 + h * strain))[1]
         - ewald_sites(a0 * (1 - h * strain))[1]) / (2 * h)
assert abs(slope + v_o * strain.sum() / 3) < 1e-3 * v_o
c_ratio = 0.32      # rough C12/C11 of MgO
eps_out = -2 * c_ratio * eta
film = ewald_sites([a0 * (1 + eta), a0 * (1 + eta), a0 * (1 + eps_out)])
dv_film = film[1] - v_o

# Mean potential of a neutral spherical cloud plus nucleus, by quadrature
b = 0.8
mean_integral = quad(lambda r: 4 * np.pi * r * erfc(b * r), 0, np.inf)[0]
second_moment = quad(lambda r: 4 * np.pi * r ** 4 * (b * b / np.pi) ** 1.5
                     * np.exp(-(b * r) ** 2), 0, np.inf)[0]
assert abs(mean_integral - 2 * np.pi / 3 * second_moment) < 1e-7


def embedded_ion(symbol, ion_charge, a_nm, basis, n_cube):
    """Hartree-Fock ion in the spherical average of the point-ion field."""
    mol = gto.M(atom=symbol + " 0 0 0", charge=ion_charge, basis=basis,
                verbose=0)
    d = a_nm / 2 / BOHR
    sites, signed = fractional_cube(n_cube)
    r2 = (sites ** 2).sum(axis=1)
    shells = np.bincount(r2, weights=ion_charge * signed)
    grids = dft.gen_grid.Grids(mol)
    grids.atom_grid = {symbol: (200, 194)}
    grids.prune = None
    grids.build()
    r = np.linalg.norm(grids.coords, axis=1)
    field = np.zeros_like(r)
    for k in range(1, len(shells)):
        if shells[k] != 0:
            field -= shells[k] / np.maximum(r, d * np.sqrt(k))
    ao = dft.numint.eval_ao(mol, grids.coords)
    hcore = scf.hf.get_hcore(mol) + ao.T @ (ao * (grids.weights * field)[:, None])
    mf = scf.RHF(mol)
    mf.get_hcore = lambda *args: hcore
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()

    def penetration(distance):
        with mol.with_rinv_origin((0.0, 0.0, distance)):
            cloud = np.einsum("ij,ji", mol.intor("int1e_rinv"), dm)
        return cloud - mol.nelectron / distance

    moment = np.einsum("ij,ji", mol.intor("int1e_r2"), dm)
    return dict(s1=mf.mo_energy[0], p2=mf.mo_energy[2:5].mean(), r2=moment,
                pen1=penetration(d), pen2=penetration(d * np.sqrt(2)))


def ion_levels(a_nm, quality, n_cube):
    """Levels (eV) and V0 (V) of a crystal of superposed embedded ions."""
    ox = embedded_ion("O", -2, a_nm, "aug-cc-pv%sz" % quality, n_cube)
    mg = embedded_ion("Mg", 2, a_nm, "def2-%szvp" % quality, n_cube)
    volume = (a_nm / BOHR) ** 3 / 4
    pen_o = 12 * ox["pen2"] + 6 * mg["pen1"]
    pen_mg = 6 * ox["pen1"] + 12 * mg["pen2"]
    v0 = 2 * np.pi / (3 * volume) * (ox["r2"] + mg["r2"])
    values = [ox["s1"], ox["p2"], mg["p2"], pen_o, pen_mg, v0]
    return HARTREE * np.array(values), ox["r2"], mg["r2"]


def ion_shifts(quality, n_cube):
    before, r2_o, r2_mg = ion_levels(a0, quality, n_cube)
    after, r2_o_s, _ = ion_levels(a0 * (1 + eta), quality, n_cube)
    return after - before, before, r2_o, r2_mg, r2_o_s


def cation_separation(shift):
    return shift[1] + shift[3] - shift[2] - shift[4]


shift_t = ion_shifts("t", 4)[0]
shift_big = ion_shifts("t", 6)[0]
shift, base, r2_o, r2_mg, r2_o_s = ion_shifts("q", 4)
d1s, d2p, dmg, dpen_o, dpen_mg, dv0 = shift
sep_point = -dv_o + dv_mg          # eV, electron energies are -e V
sep_cloud = cation_separation(shift)
basis_shift = sep_cloud - cation_separation(shift_t)
cube_shift = cation_separation(shift_big) - cation_separation(shift_t)
assert abs(dmg + dv_mg) < 0.01             # Mg core follows its site potential
assert abs(d2p - d1s) < 0.5 * sep_point    # O valence follows O core better
assert sep_cloud > 0.1                     # Mg reference fails a 0.1 eV target
assert abs(basis_shift) < 0.03 and abs(cube_shift) < 0.03

# Rough estimates of further neglected effects
q_reduced = 1.7      # rough reduced ionic charge
dv_reduced = ewald_sites([a0 * (1 + eta)] * 3, q_reduced)[1] \
    - ewald_sites([a0] * 3, q_reduced)[1]
half_width = 2.5     # eV, rough height of valence edge above O 2p centre
edge_shift = half_width * ((1 + eta) ** -2 - 1)
expansion = 1e-5     # 1/K, rough linear thermal expansion coefficient
heating = 400.0      # K
dv_heat = ewald_sites([a0 * (1 + expansion * heating)] * 3)[1] - v_o

print("POINT IONS")
print(f"lattice constant, rough input: {a0:.3f} nm")
print(f"ion spacing d: {a0 / 2:.4f} nm")
print(f"e/(4 pi eps0): {COULOMB:.6f} V nm")
print(f"Madelung constant, finite crystal: {alpha:.5f}")
print(f"Madelung constant, Ewald: {v_o * a0 / 2 / charge / COULOMB:.6f}")
print(f"sum of the two site sums (zero if mean is zero): {s_o + s_mg:.1e}")
print(f"O site potential, unstrained: {v_o:.3f} V")
print(f"Mg site potential, unstrained: {v_mg:.3f} V")
print(f"O site potential, 1% longer: {v_o_s:.3f} V")
print(f"change at O site: {dv_o:.4f} V")
print(f"change at Mg site: {dv_mg:.4f} V")
print(f"first-order estimate at O site: {-v_o * eta:.4f} V")
print(f"change at O for 1% in volume only: {dv_volume:.4f} V")
print(f"change of O-valence minus Mg-core: {sep_point:.4f} eV")
print("FILM AND HEATING, POINT IONS")
print(f"C12/C11, rough input: {c_ratio:.2f}")
print(f"out-of-plane strain for 1% in plane: {100 * eps_out:.2f} %")
print(f"change at O site in this film: {dv_film:.4f} V")
print(f"trace-law estimate for film: {-v_o * (2 * eta + eps_out) / 3:.4f} V")
print(f"thermal expansion, rough input: {expansion:.1e} 1/K")
print(f"change at O site for {heating:.0f} K heating: {dv_heat:.4f} V")
print("HARTREE-FOCK IONS, 1% LONGER")
print(f"<r2> of O2-: {r2_o:.3f} bohr^2; strained: {r2_o_s:.3f} bohr^2")
print(f"<r2> of Mg2+: {r2_mg:.3f} bohr^2")
print(f"O 1s shift in point-ion field: {d1s:.4f} eV")
print(f"O 2p shift in point-ion field: {d2p:.4f} eV")
print(f"O 2p minus O 1s, change: {d2p - d1s:.4f} eV")
print(f"Mg 2p shift in point-ion field: {dmg:.4f} eV")
print(f"neighbour-cloud penetration change at O: {dpen_o:.4f} eV")
print(f"neighbour-cloud penetration change at Mg: {dpen_mg:.4f} eV")
print(f"O 2p minus Mg 2p, change with clouds: {sep_cloud:.4f} eV")
print(f"extra mean potential V0, unstrained: {base[5]:.3f} V")
print(f"change of V0: {dv0:.4f} V")
print(f"O 1s from mean of superposed ions, change: {d1s + dpen_o + dv0:.4f} eV")
print(f"Mg 2p from mean of superposed ions, change: {dmg + dpen_mg + dv0:.4f} eV")
print(f"triple to quadruple zeta shift of O-Mg change: {basis_shift:.4f} eV")
print(f"embedding cube 4 to 6 spacings, shift: {cube_shift:.4f} eV")
print("ROUGH ESTIMATES")
print(f"reduced charge, rough input: {q_reduced:.1f} e")
print(f"change at O site with it: {dv_reduced:.4f} V")
print(f"edge above O 2p centre, rough input: {half_width:.1f} eV")
print(f"edge shift if width goes as 1/d^2: {edge_shift:.4f} eV")
print("every check passed")
```

It prints:

```
POINT IONS
lattice constant, rough input: 0.421 nm
ion spacing d: 0.2105 nm
e/(4 pi eps0): 1.439965 V nm
Madelung constant, finite crystal: 1.74756
Madelung constant, Ewald: 1.747565
sum of the two site sums (zero if mean is zero): -3.9e-06
O site potential, unstrained: 23.909 V
Mg site potential, unstrained: -23.909 V
O site potential, 1% longer: 23.672 V
change at O site: -0.2367 V
change at Mg site: 0.2367 V
first-order estimate at O site: -0.2391 V
change at O for 1% in volume only: -0.0792 V
change of O-valence minus Mg-core: 0.4734 eV
FILM AND HEATING, POINT IONS
C12/C11, rough input: 0.32
out-of-plane strain for 1% in plane: -0.64 %
change at O site in this film: -0.1039 V
trace-law estimate for film: -0.1084 V
thermal expansion, rough input: 1.0e-05 1/K
change at O site for 400 K heating: -0.0953 V
HARTREE-FOCK IONS, 1% LONGER
<r2> of O2-: 24.667 bohr^2; strained: 24.821 bohr^2
<r2> of Mg2+: 4.718 bohr^2
O 1s shift in point-ion field: 0.1156 eV
O 2p shift in point-ion field: 0.1613 eV
O 2p minus O 1s, change: 0.0457 eV
Mg 2p shift in point-ion field: -0.2367 eV
neighbour-cloud penetration change at O: -0.0022 eV
neighbour-cloud penetration change at Mg: 0.0139 eV
O 2p minus Mg 2p, change with clouds: 0.3819 eV
extra mean potential V0, unstrained: 13.303 V
change of V0: -0.3237 V
O 1s from mean of superposed ions, change: -0.2104 eV
Mg 2p from mean of superposed ions, change: -0.5466 eV
triple to quadruple zeta shift of O-Mg change: -0.0004 eV
embedding cube 4 to 6 spacings, shift: -0.0000 eV
ROUGH ESTIMATES
reduced charge, rough input: 1.7 e
change at O site with it: -0.2012 V
edge above O 2p centre, rough input: 2.5 eV
edge shift if width goes as 1/d^2: -0.0493 eV
every check passed
```
